# Margin comments on the apparent activation energy and pressure exponent of oxide growth

**The line under comment.** A planar oxide of thickness $x$ grows on silicon at the rate $r=dx/dt$, with

$$\frac1r=\frac{2x}{B}+\frac{A}{B},\qquad E_{app}=\frac{2xE_B+AE_L}{2x+A},\qquad n_{app}=\frac{2xn_B+An_L}{2x+A}.$$

Here $B$ is the parabolic constant, $L=B/A$ the linear constant, and $\beta=1/(k_BT)$. An activation energy is $-\partial\ln(\cdot)/\partial\beta$ at fixed pressure; a pressure exponent is $\partial\ln(\cdot)/\partial\ln p$ at fixed temperature. For the rate, $x$ is held fixed as well.

**Beside "$E_{app}$": why the weights are $2x$ and $A$.** Differentiating $1/r$ multiplies the term $2x/B$ by $E_B$ and the term $1/L$ by $E_L$. Division by $1/r$ then gives a mean weighted by each term's share of $1/r$. The share of the linear term is

$$w_0=\frac{A}{2x+A},$$

so that $E_{app}=E_B+w_0(E_L-E_B)$ and $n_{app}=n_B+w_0(n_L-n_B)$. Since $A=B/L$, its activation energy is $E_B-E_L$. If this is negative, $A$ falls as $T$ rises.

**Beside "$1/r$": the assumption enters here.** Let $C^*$ be the oxidant concentration at the outer surface of the oxide, $C_i$ that at the silicon interface, $D$ the diffusivity and $N_1$ the number of oxidant molecules built into unit volume of oxide. Take a steady flux, no resistance in the gas, $C^*\propto p$, and $D$ independent of pressure and concentration. Then

$$N_1r=\frac{D(C^*-C_i)}{x}=kC_i .$$

The last equality assumes a reaction of first order in $C_i$. Eliminating $C_i$ gives the sum for $1/r$, with $B=2DC^*/N_1$ and $L=kC^*/N_1$.

**Beside "$n_L$": a hidden conflict.** If $k$ does not depend on pressure, these expressions give $n_B=n_L=1$, hence $n_{app}=1$ at every thickness. A value $n_L\neq1$ therefore needs a different reaction law. Let the interface consume oxidant as $kC_i^m$, with $m=1-\delta$ and $0<\delta<1$. Now $L=kC^{*m}/N_1$ and $n_L=m$, while $n_B=1$ remains.

**Beside "$2x/B+A/B$": what replaces the sum.** Write $u=C_i/C^*$. The two expressions for the flux become

$$r=\frac{B}{2x}(1-u)=Lu^m,\qquad\text{so}\qquad \frac{2xr}{B}+\left(\frac rL\right)^{1/m}=1 .$$

The limits survive: $r\to L$ for $x\to0$ and $r\to B/(2x)$ for $x\to\infty$. The passage between them changes. Taking the logarithmic differential,

$$(1-u)(d\ln r-d\ln B)+\frac um(d\ln r-d\ln L)=0 .$$

The weighted means therefore keep their form, but the weight of the linear constant is now

$$w=\frac{u}{m(1-u)+u},\qquad u^m=\frac{A}{2x}(1-u).$$

For $m=1$ this returns $u=w=w_0$.

**Beside "$w$": the first correction.** Hold $A$, $x$, $E_B$ and $E_L$ fixed and expand in $\delta$. Put $u=w_0+\delta u_1$ into the logarithm of the equation for $u$:

$$(1-\delta)\ln u=\ln\frac{A}{2x}+\ln(1-u).$$

The terms linear in $\delta$ give

$$-\ln w_0+\frac{u_1}{w_0}=-\frac{u_1}{1-w_0},\qquad u_1=w_0(1-w_0)\ln w_0 .$$

The denominator of $w$ is $1-\delta(1-u)$. To first order it contributes a further $\delta w_0(1-w_0)$, and so

$$w\approx w_1=w_0-\delta\,w_0(1-w_0)\left(\ln\frac1{w_0}-1\right).$$

**Beside the bracket: two opposing effects.** The logarithm comes from the lower interface concentration, which reduces the weight. The $-1$ comes from $C_i\propto r^{1/m}$: a given relative change of rate now needs a larger relative change of $C_i$, which raises the weight. They balance at $w_0=1/e$, that is, at $2x=(e-1)A$. For thicker oxide the first correction lowers the weight of the linear constant.

**Beside the energies and exponents.** The corrected results are

$$E_{app}\approx E_B+w_1(E_L-E_B),\qquad n_{app}\approx1-\delta w_1 .$$

The energy changes in first order in $\delta$. The exponent changes in second order, because the original formula already contains $n_L-n_B=-\delta$.

**Beside "near the parabolic limit": the size.** Consider a model dry oxide at 1150 °C. Its assumed parameters are $x=$ 500 nm, $A=$ 60 nm at this temperature, $E_B=$ 1.2 eV, $E_L=$ 2.0 eV and $\delta=$ 0.2. The parabolic term supplies the share 0.943 of $1/r$ in the first-order law.

| Quantity | First-order reaction formula | With first correction | Full solution for order $m$ |
|---|---|---|---|
| Weight of linear constant | 0.0566 | 0.0366 | 0.0355 |
| $E_{app}$ (eV) | 1.245 | 1.229 | 1.228 |
| $n_{app}$, with $n_L=m$ | 0.9887 | 0.9927 | 0.9929 |

The correction lowers $E_{app}$ by 16.0 meV and raises $n_{app}$ by 0.00400. It removes 35.3 percent of the linear constant's weight, yet changes $E_{app}$ itself by less than two percent, since $E_B$ carries most of the mean.

**Beside "as $T$ rises": the same shift per kelvin.** Because $d\beta/dT=-1/(k_BT^2)$, the relative temperature coefficient of the rate is $E_{app}/(k_BT^2)$. The first-order reaction formula gives 0.713 percent per kelvin, and the correction subtracts 0.00916 percent per kelvin. In this model $A$ falls by 0.458 percent per kelvin at the stated temperature.

**Beside "first correction": thicker is not safer.** For fixed $m<1$ and $x\to\infty$, the equation for $u$ gives

$$w\to\frac1m\left(\frac{A}{2x}\right)^{1/m},\qquad \frac{w}{w_0}\to\frac1m\left(\frac{A}{2x}\right)^{1/m-1}\to0 .$$

The expansion instead contains $\delta\ln(1/w_0)$, which grows without bound. With the assumed parameters, $w_1$ reaches zero at 24.4 times the present thickness and is negative beyond, whereas $w$ stays positive. The expansion thus requires small $\delta\ln(1/w_0)$ as well as small $\delta$; in thicker oxide the equation for $u$ must be solved as it stands. Both $w$ and $w_0$ still vanish in the parabolic limit, so $E_{app}\to E_B$ and $n_{app}\to1$ for either reaction law.